# Why Electron-Beam Ionization Frees Electron Temperature from Particle Balance: verification in Python

```python
"""
Result under test: without a beam, particle balance selects one electron
temperature T_star. With a beam source independent of plasma density, every
T < T_star is allowed and particle balance gives density instead. For
Maxwellian electrons, linear losses and a fixed rf field inside the plasma,
T is independent of beam current J and n ~ J. Screening of the rf field by the
plasma is not modelled; a fixed field at the surface does not meet this condition.
Slab |x| < a; D = ambipolar diffusion coefficient; u = Bohm speed;
G = beam pairs per volume and time; tau = mean plasma residence time;
q = energy brought to the bulk per beam pair; w = rf heating per electron.
Internal units: cm, s, eV. Temperatures are energies in eV.
Input data are round model values in the rough regime of atomic argon.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

e = sc.e
m = sc.m_e * 1e-4 / e
M = 40 * sc.atomic_mass * 1e-4 / e
pressure_mTorr, gas_K = 50.0, 300.0
Tg = sc.k * gas_K / e
N = pressure_mTorr * 1e-3 * sc.torr / (sc.k * gas_K) * 1e-6
gap, path = 10.0, 30.0
a = gap / 2
beam_eV, J0, sigma_pair, W_pair, q = 2000.0, 50e-6, 1e-16, 25.0, 4.0
E_i, C_i, E_x, C_x = 16.0, 2e-17, 12.0, 1e-17
nu_in, nu_m = 6e-10 * N, 1e-8 * N
E_rms, omega = 0.08, 2 * np.pi * 13.56e6
w = E_rms**2 * nu_m / (m * (omega**2 + nu_m**2))
sheath_factor = 0.5 * np.log(M / (2 * np.pi * m))


def diffusion(T):
    return (T + Tg) / (M * nu_in)


def bohm(T):
    return np.sqrt(T / M)


def rate(T, C, E0):
    return C * np.sqrt(8*T/(np.pi*m)) * (E0 + 2*T) * np.exp(-E0/T)


def source(J):
    return J / e * N * sigma_pair


def residence(T):
    return a*a/(3*diffusion(T)) + a/bohm(T)


def denominator(T):
    D = diffusion(T)
    k = np.sqrt(N * rate(T, C_i, E_i) / D)
    return np.cos(k*a) - D*k/bohm(T)*np.sin(k*a)


def mean_density(T, G):
    nu = N * rate(T, C_i, E_i)
    k = np.sqrt(nu / diffusion(T))
    return G/nu * (np.sin(k*a)/(k*a)/denominator(T) - 1)


def climb_factor(T):
    r = a*bohm(T)/(2*diffusion(T))
    c = np.sqrt((1+r)/r)
    return np.log(r) + (c+1)*np.log(c+1) - (c-1)*np.log(c-1) - 2


def volume_loss(T):
    return (3*m/M*nu_m*(T-Tg)
            + N*(rate(T, C_x, E_x)*E_x + rate(T, C_i, E_i)*E_i))


def beam_temperature(q_value=q, shift=0.0):
    def balance(T):
        wall = T*(2 + sheath_factor + climb_factor(T) + shift)
        return q_value + w*residence(T) - wall - residence(T)*volume_loss(T)
    return brentq(balance, 0.1, 1.6)


def transport_matrix(T, cells=400):
    D, u, h = diffusion(T), bohm(T), a/cells
    diagonal = np.full(cells, -2*D/h**2)
    diagonal[0] = -D/h**2
    diagonal[-1] = -D/h**2 - u/(1+u*h/(2*D))/h
    off = np.full(cells-1, D/h**2)
    diagonal += N*rate(T, C_i, E_i)
    return np.diag(diagonal) + np.diag(off, 1) + np.diag(off, -1)


def evolve(G, field_heat=0.0, power=0.0, beta=0.0, fixed_T=None,
           start_n=1e10, start_T=1.0, cells=80):
    """Evolve density profile and electron energy to a steady state."""
    h = a/cells

    def derivative(t, y):
        n, T = np.exp(y[:-1]), np.exp(y[-1])
        D, u = diffusion(T), bohm(T)
        inner = D*(n[:-1]-n[1:])/h
        edge = n[-1]/(1+u*h/(2*D))
        wall = u*edge
        flux = np.concatenate(([0.0], inner, [wall]))
        dn = G + N*rate(T, C_i, E_i)*n - beta*n*n - np.diff(flux)/h
        total = h*n.sum()
        dlogT = 0.0
        if fixed_T is None:
            climb = T*(np.sum(inner*np.log(n[:-1]/n[1:]))
                       + wall*np.log(n[-1]/edge))
            gain = a*(G*q + power) + field_heat*total
            loss = wall*T*(2+sheath_factor) + climb + total*volume_loss(T)
            dlogT = (gain-loss)/(1.5*total*T) - h*dn.sum()/total
        return np.append(dn/n, dlogT)

    T0 = start_T if fixed_T is None else fixed_T
    y0 = np.append(np.full(cells, np.log(start_n)), np.log(T0))
    out = solve_ivp(derivative, (0, 0.05), y0, method="BDF",
                    rtol=1e-8, atol=1e-9)
    assert out.success
    final = out.y[:, -1]
    assert np.max(np.abs(derivative(0, final)))*residence(1.0) < 1e-2
    return np.exp(final[:-1]).mean(), np.exp(final[-1])


# Maxwellian rates from direct quadrature over electron energy.
for T in (0.8, 1.5):
    for C, E0 in ((C_i, E_i), (C_x, E_x)):
        integral = quad(lambda s: 2/np.sqrt(np.pi)*np.sqrt(s)*np.exp(-s)
                        * C*(s*T-E0)*np.sqrt(2*s*T/m),
                        E0/T, E0/T+45, epsabs=0, epsrel=1e-10)[0]
        assert abs(integral/rate(T, C, E0)-1) < 1e-7

# Floating sheath: particle flux and kinetic energy left at the wall.
s0 = np.sqrt(2*sheath_factor)
def half_maxwell(s):
    return s*np.exp(-s*s/2)/np.sqrt(2*np.pi)
escaping = quad(half_maxwell, s0, s0+12, epsabs=0)[0]
normal = quad(lambda s: (s*s/2-sheath_factor)*half_maxwell(s),
              s0, s0+12, epsabs=0)[0]/escaping
transverse = quad(lambda s: s*s*np.exp(-s*s/2)/np.sqrt(2*np.pi), -12, 12)[0]
assert abs(escaping*np.sqrt(1/m)/bohm(1.0)-1) < 1e-7
assert abs(normal+transverse-2) < 1e-6

# Elastic cooling from random isotropic two-body collisions, mass ratio 20.
rng = np.random.default_rng(4)
count, ratio, hot, cold = 500000, 20.0, 1.0, 0.2
ve = rng.normal(size=(count, 3))*np.sqrt(hot)
vg = rng.normal(size=(count, 3))*np.sqrt(cold/ratio)
direction = rng.normal(size=(count, 3))
direction /= np.linalg.norm(direction, axis=1)[:, None]
speed = np.linalg.norm(ve-vg, axis=1)[:, None]
after = (ve+ratio*vg+ratio*speed*direction)/(1+ratio)
lost = 0.5*np.mean(np.sum(ve**2-after**2, axis=1))
assert abs(lost/(3*ratio/(1+ratio)**2*(hot-cold))-1) < 0.03

# Radio-frequency heating from the electron equation of motion.
period, b = 2*np.pi, nu_m/omega
motion = solve_ivp(lambda t, v: np.sqrt(2)*np.cos(t)-b*v, (0, 25*period),
                   [0.0], rtol=1e-9, atol=1e-11, dense_output=True)
times = 24*period + np.arange(2000)*period/2000
work = np.mean(np.sqrt(2)*np.cos(times)*motion.sol(times)[0])
assert abs(work*E_rms**2/(m*omega)/w-1) < 1e-4

# Spatial density and threshold from finite-difference matrices.
T_star = brentq(denominator, 1.0, 2.0)
G0 = source(J0)
for T in (1.0, 1.5):
    numerical = np.linalg.solve(transport_matrix(T), -np.full(400, G0)).mean()
    assert abs(numerical/mean_density(T, G0)-1) < 2e-3
assert np.linalg.eigvalsh(transport_matrix(0.99*T_star))[-1] < 0
assert np.linalg.eigvalsh(transport_matrix(1.01*T_star))[-1] > 0
assert np.linalg.solve(transport_matrix(1.03*T_star),
                       -np.full(400, G0)).mean() < 0

# Closed energy balance and its mean potential climb.
Tb = beam_temperature()
tau, D, u = residence(Tb), diffusion(Tb), bohm(Tb)
r = a*u/(2*D)
climb_integral = quad(lambda x: np.log(1+r*(1-x*x)), 0, 1)[0]
assert abs(climb_integral-climb_factor(Tb)) < 1e-8
nb = mean_density(Tb, G0)
assert abs(nb/(G0*tau)-1) < 0.05

# Full time-dependent model: beam at fixed rf field inside the plasma.
currents = np.array([0.5, 1.0, 2.0])*J0
beam_runs = np.array([evolve(source(J), field_heat=w) for J in currents])
assert np.ptp(beam_runs[:, 1])/Tb < 1e-4
assert np.max(np.abs(beam_runs[:, 0]/currents
                     / (beam_runs[1, 0]/J0)-1)) < 1e-3
assert abs(beam_runs[1, 1]/Tb-1) < 0.02
assert abs(beam_runs[1, 0]/nb-1) < 0.03

# Self-sustained plasma: power changes density, not temperature.
powers = np.array([200e-6, 400e-6])
self_runs = np.array([evolve(0.0, power=P/e, start_T=1.5) for P in powers])
assert np.max(np.abs(self_runs[:, 1]/T_star-1)) < 5e-3
assert abs(self_runs[1, 0]/self_runs[0, 0]-2) < 0.01

# Fixed total heating power makes temperature depend on beam current.
fixed_power = w*beam_runs[1, 0]
power_runs = np.array([evolve(source(J), power=fixed_power)
                       for J in currents])
assert np.all(np.diff(power_runs[:, 1]) < 0)
assert np.all(power_runs[:, 1] < T_star)
assert abs(power_runs[1, 1]/beam_runs[1, 1]-1) < 1e-3

# Recombination at fixed temperature changes the current exponent.
beta = 1e-7
slopes, slope_formulas = [], []
for factor in (1.0, 100.0):
    low, middle, high = [evolve(G0*factor*c, beta=beta, fixed_T=Tb)[0]
                         for c in (1/1.1, 1.0, 1.1)]
    slopes.append(np.log(high/low)/(2*np.log(1.1)))
    x = beta*tau*middle
    slope_formulas.append((1+x)/(1+2*x))
assert np.max(np.abs(np.array(slopes)-slope_formulas)) < 0.05

# A thin central beam gives a different residence time.
central = np.zeros(400)
central[0] = 400*G0
A_no_ion = transport_matrix(Tb)-N*rate(Tb, C_i, E_i)*np.eye(400)
sheet_n = np.linalg.solve(A_no_ion, -central).mean()
sheet_time = a*a/(2*D)+a/u
assert abs(sheet_n/(G0*sheet_time)-1) < 5e-3

# Sizes of neglected effects; rough auxiliary data are stated here.
e2 = e/(4*np.pi*sc.epsilon_0)*100
log_coulomb = 10.0
def exchange_time(energy):
    v = np.sqrt(2*energy/m)
    return energy**2/(2*np.pi*e2**2*nb*log_coulomb*v)
barrier = Tb*(sheath_factor+np.log(1+r))
fast_nu = 1e-7*N
escape_time = (gap/np.pi)**2*3*fast_nu/(2*barrier/m)
nu_ei = (4*np.sqrt(2*np.pi)/3*e2**2*nb*log_coulomb
         / (np.sqrt(m)*Tb**1.5))
ion_cooling = 3*m/M*nu_ei*(Tb-Tg)*tau
beam_speed = np.sqrt(2*beam_eV/m)
beam_n = J0/e/beam_speed
plasma_omega = np.sqrt(nb*1e6*e**2/(sc.epsilon_0*sc.m_e))
cold_growth = np.sqrt(3)/2**(4/3)*(beam_n/nb)**(1/3)*plasma_omega
max_slope = np.exp(-0.5)/np.sqrt(2*np.pi)
spread = np.sqrt(np.pi*max_slope*beam_n/nb*plasma_omega/nu_m)
beam_loss = W_pair*N*sigma_pair*path
gas_power = J0*W_pair*N*sigma_pair+w*nb*e
gas_rise = gas_power*a*a/(2*2e-4)
B = 0.01
guide_factor = (e*B/sc.m_e)*(e*B/(40*sc.atomic_mass))/(nu_m*nu_in)
ion_speed = np.sqrt(8*Tg/(np.pi*M))
fast_x = brentq(lambda x: x/(a/u+(a*a-x*x)/(2*D))-ion_speed, 0, a)
meta_loss = 1000*(np.pi/gap)**2+2e-7*nb
meta_n = (0.5*G0+N*rate(Tb, C_x, E_x)*nb)/meta_loss
step_fraction = meta_n*rate(Tb, 1e-16, 4.0)*tau
T_no_q, T_low_wall = beam_temperature(q_value=0), beam_temperature(shift=-2)

def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())

show("Gas density", N, "cm^-3")
show("Ion-gas collision frequency", nu_in, "s^-1")
show("Electron-gas collision frequency", nu_m, "s^-1")
show("Beam current density", J0*1e6, "uA/cm2")
show("Beam pair source", G0, "cm^-3 s^-1")
show("rf field, rms", E_rms, "V/cm")
show("rf heating per electron", w, "eV/s")
show("Self-sustained temperature T_star", T_star, "eV")
for P, run in zip(powers, self_runs):
    print(f"Self-sustained {P*1e6:.0f} uW/cm3: "
          f"T={run[1]:.4f} eV, n={run[0]:.3e} cm^-3")
for T in (0.5, 1.0, 1.5):
    show(f"Beam density allowed at T={T:.1f} eV",
         mean_density(T, G0), "cm^-3")
show("Beam-driven temperature, formula", Tb, "eV")
show("Beam-driven mean density, formula", nb, "cm^-3")
show("Diffusion coefficient", D, "cm2/s")
show("Bohm speed", u, "cm/s")
show("Residence time", tau*1e3, "ms")
show("Bulk ionization times residence time",
     N*rate(Tb, C_i, E_i)*tau)
show("Secondary heat per pair", q, "eV")
show("rf heat per pair", w*tau, "eV")
show("Wall energy per pair", Tb*(2+sheath_factor+climb_factor(Tb)), "eV")
show("Elastic loss per pair", 3*m/M*nu_m*(Tb-Tg)*tau, "eV")
show("Excitation loss per pair", N*rate(Tb, C_x, E_x)*E_x*tau, "eV")
show("Bulk ionization loss per pair", N*rate(Tb, C_i, E_i)*E_i*tau, "eV")
for J, run in zip(currents, beam_runs):
    print(f"Fixed internal field, J={J*1e6:.0f} uA/cm2: "
          f"T={run[1]:.4f} eV, n={run[0]:.3e} cm^-3")
show("Fixed total rf power", fixed_power*e*1e6, "uW/cm3")
for J, run in zip(currents, power_runs):
    print(f"Fixed power, J={J*1e6:.0f} uA/cm2: "
          f"T={run[1]:.4f} eV, n={run[0]:.3e} cm^-3")
print(f"Recombination exponent at J, 100J: {slopes[0]:.3f}, {slopes[1]:.3f}")
print(f"Exponent formula at J, 100J: "
      f"{slope_formulas[0]:.3f}, {slope_formulas[1]:.3f}")
show("Thin-sheet/uniform-source density ratio", sheet_time/tau)
show("End/plate decay-rate ratio, lowest diffusion mode", (gap/path)**2)
show("Beam energy loss over 30 cm", beam_loss, "eV")
show("Central gas heating, upper estimate", gas_rise, "K")
show("Outer gap fraction with fast ion drift", 1-fast_x/a)
show("Centre-to-wall potential barrier", barrier, "eV")
show("Secondary thermalization time", exchange_time(q)*1e6, "us")
show("Coulomb exchange time at barrier", exchange_time(barrier)*1e6, "us")
show("Diffusion time to fully absorbing plates at barrier energy",
     escape_time*1e6, "us")
print(f"T with q=0; with wall cost lower by 2T: "
      f"{T_no_q:.3f}; {T_low_wall:.3f} eV")
show("Electron-ion cooling per pair", ion_cooling, "eV")
show("Stepwise ionization times residence time", step_fraction)
show("10 mT cross-field diffusion reduction", 1+guide_factor)
print(f"Cold-beam wave growth; damping: "
      f"{cold_growth:.2e}; {nu_m/2:.2e} s^-1")
show("Beam speed spread needed for stability", 100*spread, "%")
print("PASS")
```

Running it gives:

```
Gas density: 1.609e+15 cm^-3
Ion-gas collision frequency: 9.656e+05 s^-1
Electron-gas collision frequency: 1.609e+07 s^-1
Beam current density: 50 uA/cm2
Beam pair source: 5.023e+13 cm^-3 s^-1
rf field, rms: 0.08 V/cm
rf heating per electron: 2.41e+04 eV/s
Self-sustained temperature T_star: 1.676 eV
Self-sustained 200 uW/cm3: T=1.6763 eV, n=3.877e+09 cm^-3
Self-sustained 400 uW/cm3: T=1.6763 eV, n=7.754e+09 cm^-3
Beam density allowed at T=0.5 eV: 3.415e+10 cm^-3
Beam density allowed at T=1.0 eV: 1.798e+10 cm^-3
Beam density allowed at T=1.5 eV: 1.845e+10 cm^-3
Beam-driven temperature, formula: 1.121 eV
Beam-driven mean density, formula: 1.63e+10 cm^-3
Diffusion coefficient: 2.864e+04 cm2/s
Bohm speed: 1.644e+05 cm/s
Residence time: 0.3214 ms
Bulk ionization times residence time: 0.008418
Secondary heat per pair: 4 eV
rf heat per pair: 7.745 eV
Wall energy per pair: 9.977 eV
Elastic loss per pair: 0.233 eV
Excitation loss per pair: 1.4 eV
Bulk ionization loss per pair: 0.1347 eV
Fixed internal field, J=25 uA/cm2: T=1.1196 eV, n=8.157e+09 cm^-3
Fixed internal field, J=50 uA/cm2: T=1.1196 eV, n=1.631e+10 cm^-3
Fixed internal field, J=100 uA/cm2: T=1.1196 eV, n=3.263e+10 cm^-3
Fixed total rf power: 62.99 uW/cm3
Fixed power, J=25 uA/cm2: T=1.2980 eV, n=7.535e+09 cm^-3
Fixed power, J=50 uA/cm2: T=1.1196 eV, n=1.631e+10 cm^-3
Fixed power, J=100 uA/cm2: T=0.8467 eV, n=4.193e+10 cm^-3
Recombination exponent at J, 100J: 0.755, 0.550
Exponent formula at J, 100J: 0.794, 0.538
Thin-sheet/uniform-source density ratio: 1.453
End/plate decay-rate ratio, lowest diffusion mode: 0.1111
Beam energy loss over 30 cm: 120.7 eV
Central gas heating, upper estimate: 16.51 K
Outer gap fraction with fast ion drift: 0.09954
Centre-to-wall potential barrier: 8.305 eV
Secondary thermalization time: 6.351 us
Coulomb exchange time at barrier: 19 us
Diffusion time to fully absorbing plates at barrier energy: 0.1675 us
T with q=0; with wall cost lower by 2T: 0.953; 1.191 eV
Electron-ion cooling per pair: 0.005782 eV
Stepwise ionization times residence time: 0.003698
10 mT cross-field diffusion reduction: 3.73
Cold-beam wave growth; damping: 9.57e+07; 8.05e+06 s^-1
Beam speed spread needed for stability: 4.955 %
PASS
```
